# Does vacuum Rabi splitting prove that the cavity field is quantized?: verification in Python

```python
"""Vacuum Rabi doublet: classical oscillators versus the Jaynes-Cummings model.

Result under test: a weakly probed two-level molecule in a resonant cavity has
the same doublet (splitting 2g) as two classical coupled oscillators. The
models differ in higher rungs (2g sqrt(n)), revivals and photon statistics.
Symbols: omega0 resonance, g coupling, gamma energy decay rate of both parts
(all angular, rad/s), f oscillator strength, V mode volume, a photon
annihilation operator, eps drive strength, delta = drive frequency - omega0.
Dimensionless parts of the program measure frequencies in units of g.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

TWO_PI = 2 * np.pi
omega0 = TWO_PI * 500e12
f = 1.0
V = 1e-18
gamma = TWO_PI * 0.5e9
GHZ = TWO_PI * 1e9


# ---------- undamped doublet from the two sets of equations ----------
def classical_splitting(number):
    """Normal modes of `number` charged oscillators and one cavity mode.

    Variables: omega0*x_j, v_j, omega0*A, dA/dt, each scaled by the root of
    its inertia, so that the equations of motion have an antisymmetric matrix.
    """
    coupling = np.sqrt(f * sc.e**2 / (sc.m_e * sc.epsilon_0 * V)) / omega0
    size = 2 * (number + 1)
    motion = np.zeros((size, size))
    for j in range(number + 1):
        motion[2 * j, 2 * j + 1] = 1
        motion[2 * j + 1, 2 * j] = -1
    for j in range(number):
        motion[2 * j + 1, size - 1] = -coupling
        motion[size - 1, 2 * j + 1] = coupling
    modes = np.linalg.eigvalsh(1j * motion)
    positive = modes[modes > 0]
    return (positive.max() - positive.min()) * omega0


def quantum_parameters(hbar):
    dipole = np.sqrt(hbar * sc.e**2 * f / (2 * sc.m_e * omega0))
    field = np.sqrt(hbar * omega0 / (2 * sc.epsilon_0 * V))
    return dipole, field


def quantum_splitting(hbar):
    dipole, field = quantum_parameters(hbar)
    scale = hbar * omega0
    block = np.array([[1, dipole * field / scale],
                      [dipole * field / scale, 1]])
    return np.ptp(np.linalg.eigvalsh(block)) * omega0


g = 0.5 * sc.e * np.sqrt(f / (sc.epsilon_0 * sc.m_e * V))
split_classical = classical_splitting(1)
split_quantum = quantum_splitting(sc.hbar)
assert abs(split_classical / (2 * g) - 1) < 1e-8
assert abs(split_quantum / split_classical - 1) < 1e-8
assert abs(quantum_splitting(3 * sc.hbar) / split_classical - 1) < 1e-8
split_four = classical_splitting(4)
assert abs(split_four / (2 * g * np.sqrt(4)) - 1) < 1e-8


# ---------- operators for a cavity with a molecule or an oscillator ----------
def lowering(size):
    return np.diag(np.sqrt(np.arange(1, size)), 1)


def operators(photon_size, matter_size):
    """matter_size 2 is a two-level molecule; larger is an oscillator."""
    a = np.kron(lowering(photon_size), np.eye(matter_size))
    s = np.kron(np.eye(photon_size), lowering(matter_size))
    return a, s


# ---------- weakly driven, damped spectrum ----------
rate = gamma / g


def driven_quantum(delta, eps, matter_size):
    """Steady master equation: mean photon number and g2(0)."""
    a, s = operators(5, matter_size)
    H = (-delta * (a.T @ a + s.T @ s) + a.T @ s + s.T @ a
         + eps * (a + a.T))
    one = np.eye(len(a))
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for c in (a, s):
        number = c.T @ c
        L += rate * (np.kron(c, c) - 0.5 * np.kron(number, one)
                     - 0.5 * np.kron(one, number.T))
    L[0] = one.ravel()
    rhs = np.zeros(len(L), complex)
    rhs[0] = 1
    rho = np.linalg.solve(L, rhs).reshape(H.shape)
    photons = np.trace(a.T @ a @ rho).real
    pairs = np.trace(a.T @ a.T @ a @ a @ rho).real
    return photons, pairs / photons**2


def linear_intensity(delta):
    """Derived weak-probe result |<a>|^2 / eps^2, in units of 1/g^2."""
    z = rate / 2 - 1j * delta
    return abs(z / (z**2 + 1))**2


def newton_maxwell_intensity(delta):
    """Second-order classical equations, no rotating-wave approximation."""
    shift = delta * g
    w = omega0 + shift
    D = -shift * (2 * omega0 + shift) - 1j * gamma * w
    G = sc.e * np.sqrt(f / (sc.m_e * sc.epsilon_0 * V))
    response = np.linalg.solve(
        np.array([[D, -1j * w * G], [1j * w * G, D]]) / omega0**2,
        np.array([0, 1]))
    return abs(response[1] * 2 * g / omega0)**2


weak = 0.01 * rate
detunings = np.linspace(-2, 2, 41)
quantum_curve = np.array([driven_quantum(d, weak, 2)[0] / weak**2
                          for d in detunings])
classical_curve = np.array([newton_maxwell_intensity(d) for d in detunings])
linear_curve = linear_intensity(detunings)
curve_gap = np.max(np.abs(quantum_curve / classical_curve - 1))
assert np.max(np.abs(classical_curve / linear_curve - 1)) < 1e-3
assert curve_gap < 2e-3   # largest near |delta| = 0.7 g: two-photon resonance with rung 2

peak_formula = np.sqrt(np.sqrt(1 + rate**2) - rate**2 / 4)
peak_found = minimize_scalar(lambda d: -newton_maxwell_intensity(d),
                             bounds=(0.8, 1.2), method="bounded",
                             options={"xatol": 1e-9}).x
assert abs(peak_found - peak_formula) < 1e-4


def saturation(eps):
    return 1 - driven_quantum(-1, eps, 2)[0] / eps**2 / linear_intensity(-1)


loss_weak = saturation(weak)
loss_tenth = saturation(0.1 * rate)
assert abs(saturation(2 * weak) / loss_weak - 4) < 0.2

g2_molecule = driven_quantum(-1, weak, 2)[1]
g2_oscillator = driven_quantum(-1, weak, 5)[1]
assert g2_molecule < 0.5
assert abs(g2_oscillator - 1) < 1e-3


# ---------- ladder and its emission lines ----------
def ladder(matter_size, top):
    """Energies by rung, and allowed cavity lines relative to omega0."""
    a, s = operators(6, matter_size)
    number = a.T @ a + s.T @ s
    carrier = 100.0
    E, U = np.linalg.eigh(carrier * number + a.T @ s + s.T @ a)
    rung = np.rint(np.diag(U.T @ number @ U)).astype(int)
    element = np.abs(U.T @ a @ U)
    lines = {}
    for n in range(1, top + 1):
        found = [E[j] - E[i] - carrier
                 for j in np.where(rung == n)[0]
                 for i in np.where(rung == n - 1)[0]
                 if element[i, j] > 1e-6]
        lines[n] = np.unique(np.round(found, 9))
    spread = [np.ptp(E[rung == n]) for n in range(1, top + 1)]
    return np.array(spread), lines


jc_spread, jc_lines = ladder(2, 4)
ho_spread, ho_lines = ladder(6, 4)
assert np.allclose(jc_spread, 2 * np.sqrt(np.arange(1, 5)), atol=1e-9)
for n in range(1, 5):
    expected = np.unique(np.round([p * np.sqrt(n) + q * np.sqrt(n - 1)
                                   for p in (-1, 1) for q in (-1, 1)], 9))
    assert len(expected) == len(jc_lines[n])
    assert np.allclose(jc_lines[n], expected, atol=1e-8)
    assert len(ho_lines[n]) == 2
    assert np.allclose(ho_lines[n], [-1, 1], atol=1e-8)

# ---------- revival: discrete against continuous intensities ----------
mean_n = 16
levels = np.arange(60)
poisson = np.exp(levels * np.log(mean_n) - mean_n - gammaln(levels + 1))
a, s = operators(60, 2)
E, U = np.linalg.eigh(a.T @ s + s.T @ a)
start = np.kron(np.sqrt(poisson), [0, 1])
times = np.linspace(0, 35, 3501)
states = U @ (np.exp(-1j * np.outer(E, times)) * (U.T @ start)[:, None])
sign = np.kron(np.ones(60), [-1, 1])
W_quantum = sign @ np.abs(states)**2
W_sum = poisson @ np.cos(2 * np.outer(np.sqrt(levels + 1), times))
assert np.max(np.abs(W_quantum - W_sum)) < 1e-8

# One molecule in a classical field of fixed amplitude alpha
for alpha in (1.3, 4.0):
    evolved = expm(-0.7j * alpha * np.array([[0, 1], [1, 0]])) @ [0, 1]
    inversion = abs(evolved[1])**2 - abs(evolved[0])**2
    assert abs(inversion - np.cos(2 * alpha * 0.7)) < 1e-10

# Smooth intensity distribution (gamma density), same mean and variance
r = np.linspace(1e-6, 11, 3001)
weight = 2 * r * np.exp((mean_n - 1) * np.log(r**2) - r**2
                        - gammaln(mean_n)) * (r[1] - r[0])
smooth_mean = weight @ r**2
smooth_var = weight @ r**4 - smooth_mean**2
assert abs(smooth_mean - mean_n) < 1e-6
assert abs(smooth_var - mean_n) < 1e-5
late = times > 15
W_smooth = np.array([weight @ np.cos(2 * r * t) for t in times[late]])
revival_size = np.max(np.abs(W_quantum[late]))
revival_time = times[late][np.argmax(np.abs(W_quantum[late]))]
revival_formula = TWO_PI * np.sqrt(mean_n)
smooth_size = np.max(np.abs(W_smooth))
assert revival_size > 0.3
assert abs(revival_time / revival_formula - 1) < 0.15
assert smooth_size < 1e-6

# ---------- numbers for the text ----------
dipole, field = quantum_parameters(sc.hbar)
print(f"omega0/2pi = {omega0 / TWO_PI / 1e12:.1f} THz")
print(f"oscillator strength f = {f:.1f}")
print(f"mode volume V = {V:.1e} m^3")
print(f"gamma/2pi = {gamma / GHZ:.3f} GHz")
print(f"transition dipole d = {dipole:.4e} C m")
print(f"vacuum field E_vac = {field:.4e} V/m")
print(f"g = {g:.4e} rad/s")
print(f"g/2pi = {g / GHZ:.4f} GHz")
print(f"g/omega0 = {g / omega0:.3e}")
print(f"gamma/g = {rate:.4f}")
print(f"classical splitting/2pi = {split_classical / GHZ:.4f} GHz")
print(f"quantum splitting/2pi = {split_quantum / GHZ:.4f} GHz")
print(f"quantum splitting energy = "
      f"{sc.hbar * split_quantum / sc.e * 1e6:.3f} microeV")
print(f"classical splitting/2pi, 4 molecules = {split_four / GHZ:.4f} GHz")
print("Weak probe, eps = 0.01 gamma; intensity/eps^2 in units 1/g^2:")
for d in (-1.0, -0.5, 0.0):
    k = np.argmin(abs(detunings - d))
    print(f"  delta/g = {d:.1f}: quantum {quantum_curve[k]:.5f}, "
          f"classical {classical_curve[k]:.5f}")
print(f"largest relative gap of the curves = {curve_gap:.2e}")
print(f"peak position delta/g: formula {peak_formula:.5f}, "
      f"found {peak_found:.5f}")
print(f"peak distance/2pi = {2 * peak_found * g / GHZ:.4f} GHz")
print(f"saturation loss at delta=-g, eps=0.01 gamma: {loss_weak:.3e}")
print(f"saturation loss at delta=-g, eps=0.10 gamma: {loss_tenth:.3e}")
for n in range(1, 5):
    print(f"rung {n} total width/2pi: JC {jc_spread[n-1] * g / GHZ:.4f} GHz,"
          f" oscillators {ho_spread[n-1] * g / GHZ:.4f} GHz")
print("lines from rung 2 to 1, offset/2pi in GHz:")
print("  JC:", " ".join(f"{x * g / GHZ:.4f}" for x in jc_lines[2]))
print("  oscillators:", " ".join(f"{x * g / GHZ:.4f}" for x in ho_lines[2]))
print(f"g2(0) at delta=-g, two-level molecule = {g2_molecule:.4f}")
print(f"g2(0) at delta=-g, oscillator = {g2_oscillator:.4f}")
print(f"mean photon number for revival = {mean_n}")
print(f"smooth intensity: mean {smooth_mean:.3f}, variance {smooth_var:.3f}")
print(f"revival time g*t: estimate {revival_formula:.2f}, "
      f"largest signal at {revival_time:.2f}")
print(f"largest |inversion| for 15 < g*t <= 35: quantum {revival_size:.3f}")
print(f"same, smooth classical intensity: below 1e-6 is "
      f"{bool(smooth_size < 1e-6)}")
print("PASS")
```

Running it gives:

```
omega0/2pi = 500.0 THz
oscillator strength f = 1.0
mode volume V = 1.0e-18 m^3
gamma/2pi = 0.500 GHz
transition dipole d = 2.1748e-29 C m
vacuum field E_vac = 1.3678e+05 V/m
g = 2.8207e+10 rad/s
g/2pi = 4.4893 GHz
g/omega0 = 8.979e-06
gamma/g = 0.1114
classical splitting/2pi = 8.9787 GHz
quantum splitting/2pi = 8.9787 GHz
quantum splitting energy = 37.133 microeV
classical splitting/2pi, 4 molecules = 17.9573 GHz
Weak probe, eps = 0.01 gamma; intensity/eps^2 in units 1/g^2:
  delta/g = -1.0: quantum 80.77319, classical 80.80555
  delta/g = -0.5: quantum 0.44388, classical 0.44384
  delta/g = 0.0: quantum 0.00308, classical 0.00308
largest relative gap of the curves = 1.01e-03
peak position delta/g: formula 1.00154, found 1.00154
peak distance/2pi = 8.9925 GHz
saturation loss at delta=-g, eps=0.01 gamma: 3.780e-04
saturation loss at delta=-g, eps=0.10 gamma: 3.638e-02
rung 1 total width/2pi: JC 8.9787 GHz, oscillators 8.9787 GHz
rung 2 total width/2pi: JC 12.6977 GHz, oscillators 17.9573 GHz
rung 3 total width/2pi: JC 15.5515 GHz, oscillators 26.9360 GHz
rung 4 total width/2pi: JC 17.9573 GHz, oscillators 35.9147 GHz
lines from rung 2 to 1, offset/2pi in GHz:
  JC: -10.8382 -1.8595 1.8595 10.8382
  oscillators: -4.4893 4.4893
g2(0) at delta=-g, two-level molecule = 0.1072
g2(0) at delta=-g, oscillator = 1.0000
mean photon number for revival = 16
smooth intensity: mean 16.000, variance 16.000
revival time g*t: estimate 25.13, largest signal at 25.98
largest |inversion| for 15 < g*t <= 35: quantum 0.563
same, smooth classical intensity: below 1e-6 is True
PASS
```
